# Orientation factor and distance error in Foerster energy transfer: a program that tests the result

```python
"""Orientation factor of Foerster energy transfer.

d, a : unit vectors of the donor and acceptor transition dipoles
r    : unit vector along the line joining them (taken as the z axis)
kappa = d.a - 3 (d.r)(a.r),   k = kappa^2
Results under test, for independent isotropic d and a:
  0 <= k <= 4, mean 2/3, and with L = ln(2 + sqrt 3)
  p(k) = L / (2 sqrt(3k))                      for 0 < k <= 1
  p(k) = (L - arcosh sqrt k) / (2 sqrt(3k))    for 1 <= k <= 4
  true distance / distance inferred with k = 2/3 = (3k/2)^(1/6)
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(12345)
L = np.log(2 + np.sqrt(3))
AXIS = np.array([0.0, 0.0, 1.0])


def kappa(d, a):
    """Definition, for arrays of unit vectors with the last index x, y, z."""
    return np.sum(d * a, axis=-1) - 3 * d[..., 2] * a[..., 2]


def density(k):
    return (L - np.arccosh(max(np.sqrt(k), 1.0))) / (2 * np.sqrt(3 * k))


def cumulative(k):
    c = np.sqrt(k)
    b = max(c, 1.0)
    return (c * L - c * np.arccosh(b) + np.sqrt(b * b - 1)) / np.sqrt(3)


def distance_ratio(k):
    return (1.5 * k) ** (1 / 6)


def random_units(n):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def integrate_density(weight, low=0.0, high=4.0):
    """Integral of weight(k) p(k), with k = c^2 to remove the root at zero."""
    cuts = [np.sqrt(low)] + ([1.0] if low < 1 < high else []) + [np.sqrt(high)]
    return sum(quad(lambda c: weight(c * c) * density(c * c) * 2 * c,
                    x, y, epsabs=1e-11)[0] for x, y in zip(cuts[:-1], cuts[1:]))


# Coulomb energy of two short charge pairs against kappa / R^3 (mu = R = 1)
length = 1e-3
coulomb_error = 0.0
for d, a in zip(random_units(20), random_units(20)):
    energy = 0.0
    for sd in (1, -1):
        for sa in (1, -1):
            gap = AXIS + sa * a * length / 2 - sd * d * length / 2
            energy += sd * sa / length**2 / np.linalg.norm(gap)
    coulomb_error = max(coulomb_error, abs(energy - kappa(d, a)))
assert coulomb_error < 2e-5  # finite length of the pairs: order length^2


# Range by numerical search over both directions
def kappa_squared_free(p):
    d, a = p[:3] / np.linalg.norm(p[:3]), p[3:] / np.linalg.norm(p[3:])
    return kappa(d, a) ** 2


starts = rng.normal(size=(12, 6))
k_max = max(-minimize(lambda p: -kappa_squared_free(p), s).fun for s in starts)
k_min = min(minimize(kappa_squared_free, s).fun for s in starts)
assert abs(k_max - 4) < 1e-6 and 0 <= k_min < 1e-6

# Moments by product quadrature over the two spheres
nodes, weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
z, f = np.meshgrid(nodes, phi, indexing="ij")
rho = np.sqrt(1 - z**2)
sphere = np.stack([rho * np.cos(f), rho * np.sin(f), z], axis=-1).reshape(-1, 3)
w = np.repeat(weights / 2, 16) / 16
grid_k = kappa(sphere[:, None, :], sphere[None, :, :]) ** 2
mean_k = w @ grid_k @ w
mean_k2 = w @ grid_k**2 @ w
variance = mean_k2 - mean_k**2
assert abs(mean_k - 2 / 3) < 1e-12
assert abs(mean_k2 - 24 / 25) < 1e-12
assert abs(variance - 116 / 225) < 1e-12

# Average over the acceptor alone, at fixed donor direction
for x in (0.0, 0.3, 0.7, 1.0):
    d = np.array([np.sqrt(1 - x * x), 0.0, x])
    assert abs(w @ kappa(d, sphere) ** 2 - (1 + 3 * x * x) / 3) < 1e-12
k_side = w @ kappa(np.array([1.0, 0.0, 0.0]), sphere) ** 2
k_along = w @ kappa(AXIS, sphere) ** 2

# Density: norm, moments, and bin populations of random orientations
norm = integrate_density(lambda k: 1.0)
mean_from_density = integrate_density(lambda k: k)
assert abs(norm - 1) < 1e-8
assert abs(mean_from_density - mean_k) < 1e-8
assert abs(integrate_density(lambda k: k * k) - mean_k2) < 1e-8
N = 1_000_000
sample = kappa(random_units(N), random_units(N)) ** 2
assert sample.max() <= 4 + 1e-12
edges = [0, 0.01, 0.1, 0.3, 0.6, 1.0, 1.2, 1.6, 2.2, 3.0, 4.0]
largest_deviation = 0.0
for low, high in zip(edges[:-1], edges[1:]):
    expected = integrate_density(lambda k: 1.0, low, high)
    found = np.mean((sample >= low) & (sample < high))
    sigma = np.sqrt(expected * (1 - expected) / N)
    largest_deviation = max(largest_deviation, abs(found - expected) / sigma)
    assert abs(cumulative(high) - cumulative(low) - expected) < 1e-8
assert largest_deviation < 5  # five standard errors of the sampling

# Worked example: distance from a measured efficiency
R0, efficiency = 5.0, 0.80  # nm (for k = 2/3), dimensionless
strength = R0**6 / (2 / 3)  # transfer rate / decay rate = strength k / R^6


def solve_distance(k, target):
    def mismatch(R):
        rate = strength * k / R**6
        return rate / (1 + rate) - target
    return brentq(mismatch, 1e-3, 50.0, xtol=1e-13)


R_app = solve_distance(2 / 3, efficiency)
assert abs(R_app - R0 * (1 / efficiency - 1) ** (1 / 6)) < 1e-9
for k in (1e-6, 0.01, 0.5, 1.0, 2.5, 4.0):
    assert abs(solve_distance(k, efficiency) / R_app - distance_ratio(k)) < 1e-9
R_max = solve_distance(4.0, efficiency)
R_tiny = solve_distance(1e-6, efficiency)
assert abs(R_max / R_app - 6 ** (1 / 6)) < 1e-9

# Quantiles and the chance of a small error, checked on the random sample
quantile = {q: brentq(lambda k: cumulative(k) - q, 0, 4, xtol=1e-14)
            for q in (0.05, 0.50, 0.95)}
sample_ratio = distance_ratio(sample)
for q, k in quantile.items():
    found = np.mean(sample_ratio <= distance_ratio(k))
    assert abs(found - q) < 5 * np.sqrt(q * (1 - q) / N)
k_low10, k_high10 = (2 / 3) * 0.9**6, (2 / 3) * 1.1**6
within10 = cumulative(k_high10) - cumulative(k_low10)
found = np.mean(np.abs(sample_ratio - 1) <= 0.1)
assert abs(found - within10) < 5 * np.sqrt(within10 * (1 - within10) / N)

# One partner averaged fast: two-sided bound
R_side = solve_distance(k_side, efficiency)
R_along = solve_distance(k_along, efficiency)
assert abs(R_side / R_app - 2 ** (-1 / 6)) < 1e-9
assert abs(R_along / R_app - 2 ** (1 / 6)) < 1e-9

# Static isotropic ensemble at true distance R0
E_static = integrate_density(lambda k: k / (k + 2 / 3))
E_sample = sample / (sample + 2 / 3)
assert abs(E_static - E_sample.mean()) < 5 * E_sample.std() / np.sqrt(N)
E_fast = mean_k / (mean_k + 2 / 3)
R_static = solve_distance(2 / 3, E_static)
assert E_static < E_fast and R_static > R0

print(f"largest Coulomb minus dipole formula (mu=R=1): {coulomb_error:.1e} a.u.")
print(f"kappa^2 largest found by search: {k_max:.6f} (dimensionless)")
print(f"kappa^2 smallest found by search: {abs(k_min):.1e} (dimensionless)")
print(f"mean of kappa^2, quadrature: {mean_k:.6f} (dimensionless)")
print(f"mean of kappa^4, quadrature: {mean_k2:.6f} (dimensionless)")
print(f"variance of kappa^2: {variance:.6f} (dimensionless)")
print(f"standard deviation of kappa^2: {np.sqrt(variance):.4f} (dimensionless)")
print(f"L = ln(2+sqrt3): {L:.6f} (dimensionless)")
print(f"norm of density: {norm:.8f} (dimensionless)")
print(f"mean from density: {mean_from_density:.8f} (dimensionless)")
for k in (0.25, 1.0, 2.0):
    print(f"density p at kappa^2 = {k:.2f}: {density(k):.4f} (dimensionless)")
print(f"random orientations drawn: {N} (count)")
print(f"largest bin deviation: {largest_deviation:.2f} standard errors")
print(f"probability kappa^2 < 2/3: {cumulative(2/3):.4f} (dimensionless)")
print(f"probability kappa^2 < 1: {cumulative(1.0):.4f} (dimensionless)")
print(f"Foerster radius for kappa^2 = 2/3: {R0:.2f} nm")
print(f"measured efficiency: {efficiency:.2f} (dimensionless)")
print(f"apparent distance: {R_app:.3f} nm")
print(f"upper bound, kappa^2 = 4: {R_max:.3f} nm")
print(f"upper bound / apparent: {R_max/R_app:.4f} (dimensionless)")
print(f"distance if kappa^2 = 1e-6: {R_tiny:.3f} nm")
for q, k in quantile.items():
    print(f"quantile {100*q:.0f} %: kappa^2 = {k:.5f}, "
          f"ratio = {distance_ratio(k):.4f} (dimensionless)")
    print(f"quantile {100*q:.0f} %: distance = {R_app*distance_ratio(k):.3f} nm")
print(f"kappa^2 for ratio 0.9: {k_low10:.4f} (dimensionless)")
print(f"kappa^2 for ratio 1.1: {k_high10:.4f} (dimensionless)")
print(f"probability error within 10 %: {within10:.4f} (dimensionless)")
print(f"one partner averaged, smallest mean kappa^2: {k_side:.4f} (dimensionless)")
print(f"one partner averaged, largest mean kappa^2: {k_along:.4f} (dimensionless)")
print(f"one partner averaged, ratio low: {R_side/R_app:.4f} (dimensionless)")
print(f"one partner averaged, ratio high: {R_along/R_app:.4f} (dimensionless)")
print(f"one partner averaged, distance low: {R_side:.3f} nm")
print(f"one partner averaged, distance high: {R_along:.3f} nm")
print(f"efficiency at 5 nm, both averaged fast: {E_fast:.4f} (dimensionless)")
print(f"efficiency at 5 nm, static ensemble: {E_static:.4f} (dimensionless)")
print(f"apparent distance of static ensemble: {R_static:.3f} nm")
print("done: every assertion held")
```

Running it gives:

```
largest Coulomb minus dipole formula (mu=R=1): 1.7e-06 a.u.
kappa^2 largest found by search: 4.000000 (dimensionless)
kappa^2 smallest found by search: 2.4e-17 (dimensionless)
mean of kappa^2, quadrature: 0.666667 (dimensionless)
mean of kappa^4, quadrature: 0.960000 (dimensionless)
variance of kappa^2: 0.515556 (dimensionless)
standard deviation of kappa^2: 0.7180 (dimensionless)
L = ln(2+sqrt3): 1.316958 (dimensionless)
norm of density: 1.00000000 (dimensionless)
mean from density: 0.66666667 (dimensionless)
density p at kappa^2 = 0.25: 0.7603 (dimensionless)
density p at kappa^2 = 1.00: 0.3802 (dimensionless)
density p at kappa^2 = 2.00: 0.0889 (dimensionless)
random orientations drawn: 1000000 (count)
largest bin deviation: 1.63 standard errors
probability kappa^2 < 2/3: 0.6208 (dimensionless)
probability kappa^2 < 1: 0.7603 (dimensionless)
Foerster radius for kappa^2 = 2/3: 5.00 nm
measured efficiency: 0.80 (dimensionless)
apparent distance: 3.969 nm
upper bound, kappa^2 = 4: 5.350 nm
upper bound / apparent: 1.3480 (dimensionless)
distance if kappa^2 = 1e-6: 0.425 nm
quantile 5 %: kappa^2 = 0.00432, ratio = 0.4319 (dimensionless)
quantile 5 %: distance = 1.714 nm
quantile 50 %: kappa^2 = 0.43243, ratio = 0.9304 (dimensionless)
quantile 50 %: distance = 3.692 nm
quantile 95 %: kappa^2 = 2.21359, ratio = 1.2214 (dimensionless)
quantile 95 %: distance = 4.847 nm
kappa^2 for ratio 0.9: 0.3543 (dimensionless)
kappa^2 for ratio 1.1: 1.1810 (dimensionless)
probability error within 10 %: 0.3599 (dimensionless)
one partner averaged, smallest mean kappa^2: 0.3333 (dimensionless)
one partner averaged, largest mean kappa^2: 1.3333 (dimensionless)
one partner averaged, ratio low: 0.8909 (dimensionless)
one partner averaged, ratio high: 1.1225 (dimensionless)
one partner averaged, distance low: 3.536 nm
one partner averaged, distance high: 4.454 nm
efficiency at 5 nm, both averaged fast: 0.5000 (dimensionless)
efficiency at 5 nm, static ensemble: 0.3790 (dimensionless)
apparent distance of static ensemble: 5.429 nm
done: every assertion held
```
